# Spring-Bonded Interfaces: Lorentzian Roll-Off of Normally Incident Sound: a numerical check

```python
"""Sound transmission through a massless spring bond at normal incidence.

Result under test: the transmitted energy fraction is
    T(w) = T0 / (1 + (w/wc)^2),
    T0 = 4 Z1 Z2 / (Z1 + Z2)^2,   wc = K (1/Z1 + 1/Z2).
Z1, Z2: acoustic impedances (density times sound speed) of the half-spaces,
K: bond stiffness per area, w: angular frequency. Time factor exp(-i w t).
Also tested: relaxation of the bond opening after a pulse, the correction
for a small bond mass per area m, and the heat conductance of one channel.
All quantities are in SI units.
"""
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.integrate import quad
from scipy.optimize import brentq


def corner(Z1, Z2, K):
    return K * (1 / Z1 + 1 / Z2)


def lorentzian(w, Z1, Z2, K):
    plateau = 4 * Z1 * Z2 / (Z1 + Z2) ** 2
    return plateau / (1 + (w / corner(Z1, Z2, K)) ** 2)


def solve_bond(w, Z1, Z2, K):
    """Energy fractions R, T from equal stress and the spring law."""
    matrix = np.array([[1, Z2 / Z1], [1, 1j * w * Z2 / K - 1]])
    r, t = np.linalg.solve(matrix, np.array([1, -1], dtype=complex))
    return abs(r) ** 2, Z2 / Z1 * abs(t) ** 2


def solve_layer(w, Z1, Z2, K, m):
    """Transmission of a uniform layer from its four matching conditions."""
    ZL = np.sqrt(m * K)
    p = np.exp(1j * w * np.sqrt(m / K))
    # unknowns: reflected, forward in layer, backward in layer, transmitted
    matrix = np.array([
        [1, -1, -1, 0],
        [1, ZL / Z1, -ZL / Z1, 0],
        [0, p, 1 / p, -1],
        [0, ZL / Z1 * p, -ZL / Z1 / p, -Z2 / Z1]])
    rhs = np.array([-1, 1, 0, 0], dtype=complex)
    return Z2 / Z1 * abs(np.linalg.solve(matrix, rhs)[3]) ** 2


# Model parameters
rho1, c1, rho2, c2 = 2000.0, 8000.0, 8000.0, 4000.0
K = 3.2e19
Z1, Z2 = rho1 * c1, rho2 * c2
wc = corner(Z1, Z2, K)
T0 = 4 * Z1 * Z2 / (Z1 + Z2) ** 2

# Boundary equations against the Lorentzian, and its half-width
for a, b, s in [(Z1, Z2, K), (Z2, Z1, K), (5e6, 9e7, 1e18), (2e7, 2e7, 3e20)]:
    w0 = corner(a, b, s)
    for x in (0.01, 0.3, 1.0, 4.0, 30.0):
        R, T = solve_bond(x * w0, a, b, s)
        assert abs(R + T - 1) < 1e-11
        assert abs(T / lorentzian(x * w0, a, b, s) - 1) < 1e-9
    low = solve_bond(0.0, a, b, s)[1]
    scale = s / min(a, b)
    half = brentq(lambda y: solve_bond(y * scale, a, b, s)[1] / low - 0.5,
                  1e-3, 1e3, xtol=1e-12) * scale
    assert abs(half / w0 - 1) < 1e-8
high_ratio = solve_bond(100 * wc, Z1, Z2, K)[1]
high_ratio /= 4 * K ** 2 / ((100 * wc) ** 2 * Z1 * Z2)
assert abs(high_ratio - 1) < 2e-4  # next term is of relative size 1e-4

# Time-domain simulation: masses and springs, one cell per travel time h
h, n = 4e-15, 1250
dt = 0.9 * h
width, arrival = 1e-13, 8e-13


def incident(time):
    return np.exp(-(time - arrival) ** 2 / (2 * width ** 2))


travel = (np.arange(2 * n) - n + 0.5) * h
mass = np.where(travel < 0, Z1 * h, Z2 * h)
spring = np.where(np.arange(2 * n - 1) < n - 1, Z1 / h, Z2 / h)
# the bond is in series with half a cell of each medium
spring[n - 1] = 1 / (1 / K + h / (2 * Z1) + h / (2 * Z2))
now = np.where(travel < 0, incident(-travel), 0.0)
before = np.where(travel < 0, incident(-dt - travel), 0.0)
steps = int(6.8e-12 / dt)
times = np.arange(steps) * dt
passed, opening = np.zeros(steps), np.zeros(steps)
for i in range(steps):
    tension = spring * np.diff(now)
    passed[i], opening[i] = now[n], tension[n - 1] / K
    force = np.zeros(2 * n)
    force[:-1] += tension
    force[1:] -= tension
    now, before = 2 * now - before + dt ** 2 * force / mass, now

pulse_T = {}
for x in (0.25, 0.5, 1.0, 2.0, 3.0):
    phase = np.exp(1j * x * wc * times)
    ratio = np.sum(passed * phase) / np.sum(incident(times) * phase)
    pulse_T[x] = Z2 / Z1 * abs(ratio) ** 2
    assert abs(pulse_T[x] / lorentzian(x * wc, Z1, Z2, K) - 1) < 3e-3

ia, ib = int(1.8e-12 / dt), int(2.8e-12 / dt)
decay = np.log(opening[ia] / opening[ib]) / (times[ib] - times[ia])
assert abs(decay / wc - 1) < 2e-3
# solution of d(opening)/dt + wc*opening = -2 d(incident)/dt
drive = quad(lambda s: 2 * (s - arrival / width)
             * np.exp(-(s - arrival / width) ** 2 / 2)
             * np.exp(-wc * (times[ia] - s * width)),
             0, times[ia] / width, points=[arrival / width],
             epsabs=1e-12)[0]
assert abs(opening[ia] / drive - 1) < 3e-3

# Finite bond mass: massless limit and first-order correction
m = 3e-7


def mass_shift(x, areal_mass):
    phi2 = (x * wc) ** 2 * areal_mass / K
    return phi2 * (1 + x ** 2 / 3 - T0 / 2) / (1 + x ** 2)


for x in (0.3, 1.0, 3.0):
    light = 1e-4 * m
    exact = solve_layer(x * wc, Z1, Z2, K, light)
    shift = exact / lorentzian(x * wc, Z1, Z2, K) - 1
    assert abs(shift) < 1e-4
    assert abs(shift / mass_shift(x, light) - 1) < 1e-3
    ZL, phi = np.sqrt(m * K), x * wc * np.sqrt(m / K)
    closed = 4 * Z1 * Z2 / (((Z1 + Z2) * np.cos(phi)) ** 2
                            + ((ZL + Z1 * Z2 / ZL) * np.sin(phi)) ** 2)
    assert abs(solve_layer(x * wc, Z1, Z2, K, m) / closed - 1) < 1e-10
layer_T = solve_layer(wc, Z1, Z2, K, m)


# Heat conductance of one channel, by quadrature over the solved transmission
def conductance(temp):
    a = hbar * wc / (kB * temp)

    def integrand(y):
        weight = (y / 2 / np.sinh(y / 2)) ** 2
        return weight * solve_bond(y * kB * temp / hbar, Z1, Z2, K)[1]

    cuts = sorted({p for p in (a, 10 * a, 100 * a, 1.0, 5.0, 15.0) if p < 60})
    edges = [0.0] + cuts + [60.0]
    total = sum(quad(integrand, p, q, epsabs=1e-11, epsrel=1e-9)[0]
                for p, q in zip(edges[:-1], edges[1:]))
    return kB ** 2 * temp / (2 * np.pi * hbar) * total


G_classical = kB * K / (Z1 + Z2)
theta = hbar * wc / kB


def G_high(temp):
    return G_classical * (1 - theta / (np.pi * temp))


def G_low(temp):
    lead = T0 * np.pi * kB ** 2 * temp / (6 * hbar)
    return lead * (1 - 4 * np.pi ** 2 / 5 * (temp / theta) ** 2)


assert abs(conductance(3000.0) / G_high(3000.0) - 1) < 2e-5
assert abs(conductance(0.5) / G_low(0.5) - 1) < 1e-4
share = quad(lambda x: solve_bond(x * wc, Z1, Z2, K)[1], 0, 10)[0]
share *= kB * wc / (2 * np.pi) / G_classical
assert abs(share - 2 / np.pi * np.arctan(10)) < 1e-7

print(f"density 1: {rho1:.0f} kg/m^3, speed 1: {c1:.0f} m/s")
print(f"density 2: {rho2:.0f} kg/m^3, speed 2: {c2:.0f} m/s")
print(f"impedance Z1: {Z1:.3e} kg/(m^2 s)")
print(f"impedance Z2: {Z2:.3e} kg/(m^2 s)")
print(f"bond stiffness K: {K:.3e} N/m^3")
print(f"plateau T0: {T0:.5f} (no unit)")
print(f"corner wc: {wc:.4e} rad/s")
print(f"corner frequency wc/2pi: {wc / (2 * np.pi) / 1e12:.4f} THz")
print(f"relaxation time 1/wc: {1e12 / wc:.4f} ps")
print(f"wavelength at wc, medium 1: {2e9 * np.pi * c1 / wc:.2f} nm")
print(f"wavelength at wc, medium 2: {2e9 * np.pi * c2 / wc:.2f} nm")
for x in (0.25, 0.5, 1.0, 2.0, 3.0):
    value = lorentzian(x * wc, Z1, Z2, K)
    print(f"T at {x:.2f} wc: formula {value:.5f}, pulse {pulse_T[x]:.5f}")
print(f"T at 10 wc: {lorentzian(10 * wc, Z1, Z2, K):.6f}")
print(f"T over high-frequency law at 100 wc: {high_ratio:.6f}")
print(f"pulse width (standard deviation): {width * 1e12:.2f} ps")
print(f"pulse arrival time at bond: {arrival * 1e12:.2f} ps")
print(f"simulated decay rate of opening: {decay:.4e} 1/s")
print(f"time of opening check: {times[ia] * 1e12:.4f} ps")
print(f"opening/incident peak, simulated: {opening[ia]:.6f}")
print(f"opening/incident peak, from rate equation: {drive:.6f}")
print(f"layer mass per area m: {m:.2e} kg/m^2")
print(f"layer scale sqrt(K/m): {np.sqrt(K / m):.4e} rad/s")
print(f"wc^2 m/K: {wc ** 2 * m / K:.5f} (no unit)")
print(f"T at wc with layer mass: {layer_T:.5f}")
print(f"relative change, full: {layer_T / (T0 / 2) - 1:.5f}")
print(f"relative change, first order: {mass_shift(1.0, m):.5f}")
print(f"temperature hbar wc/kB: {theta:.3f} K")
print(f"classical channel conductance: {G_classical:.5e} W/K")
for temp in (0.5, 3.0, 30.0, 300.0):
    print(f"channel conductance at {temp} K: {conductance(temp):.5e} W/K")
print(f"low-temperature formula at 0.5 K: {G_low(0.5):.5e} W/K")
print(f"high-temperature formula at 300 K: {G_high(300.0):.5e} W/K")
print(f"classical share below 10 wc: {share:.5f}")
print("verified")
```

Running it gives:

```
density 1: 2000 kg/m^3, speed 1: 8000 m/s
density 2: 8000 kg/m^3, speed 2: 4000 m/s
impedance Z1: 1.600e+07 kg/(m^2 s)
impedance Z2: 3.200e+07 kg/(m^2 s)
bond stiffness K: 3.200e+19 N/m^3
plateau T0: 0.88889 (no unit)
corner wc: 3.0000e+12 rad/s
corner frequency wc/2pi: 0.4775 THz
relaxation time 1/wc: 0.3333 ps
wavelength at wc, medium 1: 16.76 nm
wavelength at wc, medium 2: 8.38 nm
T at 0.25 wc: formula 0.83660, pulse 0.83660
T at 0.50 wc: formula 0.71111, pulse 0.71111
T at 1.00 wc: formula 0.44444, pulse 0.44444
T at 2.00 wc: formula 0.17778, pulse 0.17777
T at 3.00 wc: formula 0.08889, pulse 0.08887
T at 10 wc: 0.008801
T over high-frequency law at 100 wc: 0.999900
pulse width (standard deviation): 0.10 ps
pulse arrival time at bond: 0.80 ps
simulated decay rate of opening: 3.0000e+12 1/s
time of opening check: 1.8000 ps
opening/incident peak, simulated: 0.078326
opening/incident peak, from rate equation: 0.078325
layer mass per area m: 3.00e-07 kg/m^2
layer scale sqrt(K/m): 1.0328e+13 rad/s
wc^2 m/K: 0.08438 (no unit)
T at wc with layer mass: 0.46129
relative change, full: 0.03790
relative change, first order: 0.03750
temperature hbar wc/kB: 22.915 K
classical channel conductance: 9.20433e-12 W/K
channel conductance at 0.5 K: 4.19075e-13 W/K
channel conductance at 3.0 K: 2.27677e-12 W/K
channel conductance at 30.0 K: 7.34574e-12 W/K
channel conductance at 300.0 K: 8.98494e-12 W/K
low-temperature formula at 0.5 K: 4.19055e-13 W/K
high-temperature formula at 300 K: 8.98054e-12 W/K
classical share below 10 wc: 0.93655
verified
```
